# Phonon-Assisted Resonance Between Landau Levels of Two GaAs Subbands

## Problem

A GaAs quantum well has two subbands whose edges are separated by $E_{21}=150$ meV at zero magnetic field. The longitudinal-optical (LO) phonon energy is $E_{\rm LO}=36$ meV, and the effective mass is $m=0.067\,m_e$ in both subbands. A magnetic field $B$ is applied along the growth axis $z$.

(a) At which field does the subband separation equal one phonon plus four cyclotron quanta?

(b) Can a single phonon change the Landau index by four, and which lateral phonon wavevector does this best?

(c) What does the resonance do to the phonon-emission lifetime of the upper subband?

Energies are in meV, lengths in nm, fields in T and times in ps. The electron has charge $-e$ with $e>0$.

## Hints

1. With the field along $z$, the motion along $z$ separates from the motion in the plane. In Landau gauge the latter is a shifted harmonic oscillator.
2. Write the energies of the initial and final states in full, zero-point terms included, before subtracting.
3. The phonon acts on the in-plane motion through $e^{-i\mathbf q\cdot\mathbf r}$. Write the coordinate in ladder operators and let the exponential act on the lowest oscillator state.
4. For the lifetime, use the golden rule with a broadened line in place of the delta function. As $B\to0$ the result must return to the zero-field rate.

## Solution

### (a) The resonance field

Take the vector potential $\mathbf A=(0,Bx,0)$, whose curl is $B$ along $z$. With confining potential $U(z)$ the Hamiltonian is

$$H=\frac{p_z^2}{2m}+U(z)+\frac{p_x^2}{2m}+\frac{(p_y+eBx)^2}{2m}.$$

Spin is left out for now. Since $H$ does not contain $y$, the wavefunction can be written $e^{iky}\chi(x)\varphi_j(z)$, and $p_y$ becomes $\hbar k$. Define

$$\omega_c=\frac{eB}{m},\qquad l^2=\frac{\hbar}{eB}.$$

Taking $eB$ out of the last bracket gives

$$\frac{(\hbar k+eBx)^2}{2m}=\frac{(eB)^2}{2m}\left(x+\frac{\hbar k}{eB}\right)^2=\frac12 m\omega_c^2\,(x+l^2k)^2 .$$

This is an oscillator centred at $-l^2k$. Its energies do not depend on where the centre lies, so

$$E_{j,n}=E_j+\left(n+\tfrac12\right)\hbar\omega_c,\qquad n=0,1,2,\dots$$

Each subband has become a ladder of Landau levels.

Let the electron start in level 0 of subband 2, emit one phonon and end in level $n$ of subband 1. Energy conservation reads

$$E_2+\tfrac12\hbar\omega_c=E_1+\left(n+\tfrac12\right)\hbar\omega_c+E_{\rm LO}.$$

The zero-point terms cancel because the two masses are equal, which leaves

$$E_{21}=E_{\rm LO}+n\hbar\omega_c .$$

A start in level $N$ and an end in level $N+n$ gives the same condition, so in this model every occupied upper level resonates at the same field. Inserting $\omega_c=eB/m$ and solving for the field,

$$B_n=\frac{m\,(E_{21}-E_{\rm LO})}{n\hbar e}.$$

For the given mass, $\hbar e/m=1.7279$ meV/T. The energy left for cyclotron quanta is $150-36=114$ meV, so each of the four quanta must be $114/4=28.5$ meV, and

$$B_4=\frac{28.5\ \text{meV}}{1.7279\ \text{meV/T}}=16.5\ \text{T}.$$

Solving the well and the in-plane oscillator numerically on grids, and searching for the field at which the levels differ by 36 meV, gives 16.495 T. The formula gives 16.494 T before rounding.

The field is proportional to the mass, so a mass 1 % larger raises it by 1 %. An increase of 1 meV in $E_{21}$ raises it by $1/(4\times1.7279)=0.14$ T.

### (b) A change of four quanta by one phonon

The crossing matters only if the phonon connects the two states. Let the phonon have lateral wavevector of magnitude $q$. The plane has no preferred direction, so the $x$ axis may be laid along $\mathbf q$. The phonon then leaves $k$ unchanged. Measured from the oscillator centre, the coordinate is

$$x=\frac{l}{\sqrt2}\,(a+a^\dagger),\qquad [a,a^\dagger]=1 .$$

The shift of the centre contributes a phase, which drops out of the squared modulus. With $\beta=ql/\sqrt2$, the operator to evaluate is $e^{-i\beta(a^\dagger+a)}$.

For operators whose commutator is a number, $e^{X+Y}=e^Xe^Ye^{-[X,Y]/2}$. Here $X=-i\beta a^\dagger$ and $Y=-i\beta a$, so

$$[X,Y]=(-i\beta)^2[a^\dagger,a]=(-\beta^2)(-1)=\beta^2 .$$

Therefore

$$e^{-i\beta(a^\dagger+a)}=e^{-\beta^2/2}\,e^{-i\beta a^\dagger}e^{-i\beta a}.$$

Since $a|0\rangle=0$, the rightmost factor leaves $|0\rangle$ unchanged. In the series of $e^{-i\beta a^\dagger}$, the term that reaches $|n\rangle$ is $(-i\beta)^n(a^\dagger)^n/n!$, and $(a^\dagger)^n|0\rangle=\sqrt{n!}\,|n\rangle$. Hence

$$\langle n|e^{-iqx}|0\rangle=e^{-\beta^2/2}\frac{(-i\beta)^n}{\sqrt{n!}} .$$

With $s=\beta^2=q^2l^2/2$, the squared modulus is

$$w_n(s)=\frac{s^n e^{-s}}{n!}.$$

It is nonzero for every $n$ when $q>0$, so a change of four quanta is allowed. The phonon takes up lateral momentum, and this is what permits the change: at $q=0$ only $n=0$ survives.

The maximum follows from $d(n\ln s-s)/ds=n/s-1=0$, which gives $s=n$. For $n=4$ the largest value is $4^4e^{-4}/4!=0.195$. The wavevector there satisfies $q^2=2n/l^2$, so

$$\frac{\hbar^2q^2}{2m}=\frac{n\hbar^2}{ml^2}=n\hbar\omega_c=E_{21}-E_{\rm LO},$$

where $\hbar/(ml^2)=\omega_c$ was used, and the last equality holds at resonance. Without a field, an electron at rest in the upper subband that emits a phonon must recoil with this same kinetic energy. The field thus favours the recoil wavevector that the electron would have had without it. With $l=6.317$ nm,

$$q=\frac{\sqrt8}{6.317\ \text{nm}}=0.448\ \text{nm}^{-1}.$$

This is the maximum of the lateral factor alone. The full emission probability also contains the coupling strength, which varies with $q$.

### (c) The emission lifetime

**Coupling.** Take bulk-like phonons without dispersion at low temperature. In volume $\Omega$, the Fröhlich interaction has the squared strength

$$|M_{\mathbf Q}|^2=\frac{C}{\Omega Q^2},\qquad C=\frac{e^2E_{\rm LO}}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),$$

with $Q^2=q^2+q_z^2$ and with $\varepsilon_\infty$ and $\varepsilon_s$ the high-frequency and static dielectric constants. Let $\rho(z)=\varphi_1(z)\varphi_2(z)$, with real subband functions. The sum over $q_z$ uses

$$\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\,\frac{e^{iq_z(z-z')}}{q^2+q_z^2}=\frac{e^{-q|z-z'|}}{2q},$$

and produces the layer factor

$$V(q)=\frac1{2q}\iint\rho(z)\rho(z')\,e^{-q|z-z'|}\,dz\,dz' .$$

**Lateral sum.** Since $s=q^2l^2/2$, we have $ds=l^2q\,dq$, and

$$\int\frac{d^2q}{(2\pi)^2}\,w_nV=\int_0^\infty\frac{q\,dq}{2\pi}\,w_nV=\frac1{2\pi l^2}\int_0^\infty w_n(s)\,V\,ds\equiv\frac{\langle V\rangle_n}{2\pi l^2}.$$

The bracket is a true average, because $\int_0^\infty w_n\,ds=1$.

**Rate.** Replace the energy delta function by a Gaussian $L(E)=e^{-E^2/2\sigma^2}/(\sigma\sqrt{2\pi})$, which represents level broadening. The golden rule becomes

$$\frac1\tau=\frac{2\pi}{\hbar}\,\frac{C}{2\pi l^2}\sum_n\langle V\rangle_n\,L(E_{21}-E_{\rm LO}-n\hbar\omega_c).$$

**Weak-field limit.** The distribution $w_n$ has mean $n+1$ and variance $n+1$, so its relative width shrinks as $1/\sqrt{n+1}$. As $B\to0$, the important $n$ grow while $n\hbar\omega_c$ stays near 114 meV. The average then tends to $V(q_0)$ with $\hbar^2q_0^2/2m=E_{21}-E_{\rm LO}$, provided $V$ varies little over the broadened line. When $\hbar\omega_c\ll\sigma$, the sum over $n$ becomes an integral over energy divided by $\hbar\omega_c$, and the integral of $L$ is 1. Using $l^2\omega_c=\hbar/m$,

$$\frac1{2\pi l^2\hbar\omega_c}=\frac{m}{2\pi\hbar^2},\qquad \frac1{\tau_0}=\frac{2\pi}{\hbar}\,C\,\frac{m}{2\pi\hbar^2}\,V(q_0).$$

The factor $m/2\pi\hbar^2$ is the two-dimensional density of states per spin, as it should be for the zero-field golden rule. At 1 T, with the parameters below, the sum over Landau levels is 0.997 times this rate.

**Numbers.** Use an infinitely deep well with the stated separation, which is 10.59 nm wide, and the rough values $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$ and $\sigma=5$ meV. For an electron at the bottom of the upper subband, which in the field means Landau level 0, the lifetime against LO-phonon emission is then 0.86 ps at zero field and 0.40 ps at resonance, shorter by a factor of about 2.2. Electrons starting in higher Landau levels resonate at the same field but have other matrix elements, and so somewhat different lifetimes.

This factor can be traced. At resonance the neighbouring Landau levels are 28.5 meV away, or $5.7\sigma$, so a single term of the sum counts. Dividing it by the zero-field rate gives

$$\frac{\tau_0}{\tau}=\hbar\omega_c\,L(0)\,\frac{\langle V\rangle_4}{V(q_0)},\qquad \hbar\omega_cL(0)=\frac{28.5}{5\sqrt{2\pi}}=2.27 .$$

Most of the change therefore comes from the final states, which the field has gathered from a continuum into levels. The ratio of layer factors lowers 2.27 by some 5 %. At fixed field, narrower levels would strengthen the resonance as $1/\sigma$, as long as the golden rule holds.

Halfway in energy between the $n=4$ and $n=5$ resonances, at 14.66 T, the lifetime is 5.5 ps. No final level is then close to the required energy, and emission relies on the tails of the Gaussian. This number depends strongly on the assumed line shape and is not a prediction. A Lorentzian of the same full width gives about 1.5 ps here and 0.52 ps at resonance. Emission is then still slower than at zero field between the resonances and faster on them, but only by factors of about 1.7.

Around the $n=4$ resonance, emission is fastest at 16.51 T, slightly above the crossing. The resonances with smaller $n$, which lie at higher fields, are faster still in this model. For fixed $s$, $q^2$ is proportional to $B$, and the prefactor $1/l^2$ is also proportional to $B$. Their combined effect is a weight $B/(\alpha B+q_z^2)$ with $\alpha>0$, which rises with field and pulls the maximum upward. The shift is negligible beside the level width, which corresponds to $5/(4\times1.7279)=0.72$ T.

**Validity of the golden rule.** The coupling between the initial state and the states with one phonon is

$$\lambda=\sqrt{\frac{C\langle V\rangle_4}{2\pi l^2}}=1.8\ \text{meV}.$$

The resonant rate corresponds to $\hbar/\tau=1.65$ meV, well below the full width of 11.8 meV at half maximum, so a decay rate is a reasonable estimate here. It is not exact: during the first $\hbar/\sigma=0.13$ ps or so the decay is slower than exponential, and this time is not very short compared with 0.40 ps. Solved exactly for this Gaussian continuum, the population falls to $1/e$ after about 0.47 ps. If the levels were much sharper than $\lambda$, the states would instead mix, and no single decay rate would describe them. With only these two states kept, the splitting is $2\lambda$. That picture is incomplete here: the final level also couples, with a strength of about 4 meV, to level 3 plus a second phonon, only $36-28.5=7.5$ meV off resonance, which shifts and mixes the levels further.

**Spin and temperature.** With a rough $g$ factor of $-0.44$, the spin splitting is 0.42 meV at resonance. It cancels from the condition when spin is conserved and both subbands have the same $g$ factor. At 77 K the phonon occupation is 0.004, so stimulated emission is negligible. At 300 K it is 0.33, which multiplies the emission rate by 1.33. Phonon absorption can then also empty the upper subband. In this model it adds about 19 % to the emission rate at zero field, but less than 1 % at the $n=4$ resonance: the energy to be taken up is $150+36=186$ meV, or 6.5 cyclotron quanta, which falls between two Landau levels. The small value rests on the Gaussian tails; a Lorentzian of the same full width gives about 6 %. Between the emission resonances, where emission is slow, absorption can match or exceed it: with the Gaussian line it is about half the emission rate at 14.66 T and about three times it near 18.9 T. The factor 1.33 does not move the resonance if the phonon energy, mass and subband separation are held fixed.

## Variation 1: neighbouring resonances and elastic crossings

*Which other crossings lie near the one just found?*

The phonon resonances obey $nB_n=\text{const}$. They lie at 21.99 T for $n=3$ and at 13.20 T for $n=5$, several level widths away.

An electron can also scatter without a phonon, for instance from a rough interface. Dropping $E_{\rm LO}$ from the energy balance gives

$$E_{21}=n\hbar\omega_c,\qquad B_n^{\rm el}=\frac{mE_{21}}{n\hbar e}.$$

These crossings lie at 17.36 T for $n=5$ and 14.47 T for $n=6$. The first is only 0.87 T above the phonon resonance. At the phonon resonance, its energy mismatch is $150-5\times28.5=7.5$ meV, or $1.5\sigma$, so the two processes overlap. If elastic scattering is strong, the total lifetime need not have its minimum at 16.5 T. The second crossing is close to 14.66 T, where phonon emission is slow. Elastic scattering may then limit the lifetime, which is another reason not to read 5.5 ps as the lifetime of the upper subband.

The two series can be told apart by their spacing in inverse field:

$$\frac1{B_{n+1}}-\frac1{B_n}=\frac{\hbar e}{m(E_{21}-E_{\rm LO})}\quad\text{(phonon)},\qquad \frac{\hbar e}{mE_{21}}\quad\text{(elastic)}.$$

The phonon spacing is larger by the factor $150/114=1.32$. This holds for a constant mass.

## Variation 2: an energy-dependent mass

*How far does the resonance move when the conduction band is not parabolic?*

The final Landau level lies more than 100 meV above its subband edge, where a constant mass is doubtful. A simple estimate couples the conduction state, of amplitude $c$, to three valence components $\mathbf v$ lying a gap $E_g$ below it, with spin and remote bands left out:

$$Ec=P\,\mathbf k\cdot\mathbf v,\qquad (E+E_g)\,\mathbf v=P\,\mathbf k\,c .$$

Eliminating $\mathbf v$ gives $E(E+E_g)=P^2k^2$. Matching the band-edge mass requires $P^2/E_g=\hbar^2/2m$, and division by $E_g$ gives

$$E\left(1+\frac E{E_g}\right)=\frac{\hbar^2k^2}{2m}.$$

In the well and the field, the right-hand side becomes $\epsilon_j+(n+\tfrac12)\hbar\omega_c$, where $\omega_c$ still contains the band-edge mass and $\epsilon_j$ is the parabolic confinement energy. For an infinite well, $\epsilon_2=4\epsilon_1$. The positive root is

$$E=K(\epsilon)=\frac{E_g}2\left(\sqrt{1+\frac{4\epsilon}{E_g}}-1\right).$$

To keep the comparison fair, the zero-field separation is held at 150 meV by narrowing the well to 9.77 nm. With a rough gap of 1500 meV, the subband edges lie at 56.6 and 206.6 meV, and the first edge gives $\epsilon_1=56.6\,(1+56.6/1500)=58.7$ meV. The resonance condition is

$$K(4\epsilon_1+\tfrac12\hbar\omega_c)-K(\epsilon_1+\tfrac92\hbar\omega_c)=E_{\rm LO},$$

and its solution is $B=18.9$ T, which is 2.4 T or 15 % above the constant-mass field.

The direction of the shift follows from the slope $dK/d\epsilon=1/(1+2E/E_g)<1$. At 18.9 T the band-edge cyclotron energy is 32.7 meV. With a constant mass, the final level would stand $4.5\times32.7=147$ meV above its subband edge; here it stands about 127 meV above it. The initial level loses only about 4 meV in the same way. The Landau ladder of the lower subband is compressed, and a stronger field is needed to bridge 114 meV.

At 16.5 T the two levels differ by 49.6 meV in this model instead of 36 meV. The mismatch of 13.6 meV is $2.7\sigma$, so nonparabolicity is not a small correction to the position of the resonance.

## Comparison with real devices

The parameters are in the range of mid-infrared GaAs/AlGaAs quantum cascade structures, with the gap, dielectric constants, $g$ factor and broadening taken as rough typical values. The constant mass is the assumption whose failure has been sized here: it moves the resonance from 16.5 T to about 19 T in the two-band estimate. That estimate leaves out remote bands and the leakage of the wavefunctions into finite barriers, so its shift is itself approximate. A real active region may also offer several lower subbands, each with its own series of resonances. For such a structure, 16.5 T is the answer to the constant-mass exercise and a starting point for a search, not a precise prediction. The remaining digits are in the numerical output below.

## Calculated quantities

```
subband separation: 150.0 meV
LO phonon energy: 36.0 meV
effective mass / electron mass: 0.067
energy left for Landau quanta: 114.0 meV
cyclotron energy per tesla: 1.7279 meV/T
cyclotron energy at resonance: 28.50 meV
resonance field, formula: 16.494 T
resonance field, diagonalization: 16.495 T
phonon resonance field, n=3: 21.99 T
phonon resonance field, n=5: 13.20 T
elastic crossing field, n=5: 17.36 T
elastic crossing field, n=6: 14.47 T
elastic n=5 detuning at resonance: 7.50 meV
magnetic length at resonance: 6.317 nm
s at largest matrix element, quadrature: 4.000
largest squared matrix element: 0.1954
zero-field phonon wavevector: 0.4477 1/nm
infinite-well width, parabolic: 10.59 nm
high-frequency dielectric constant (rough): 10.9
static dielectric constant (rough): 12.9
level broadening sigma (rough): 5.0 meV
sigma expressed as field: 0.72 T
rate at 1 T / zero-field rate: 0.997
field of fastest emission: 16.51 T
emission lifetime, zero field: 0.86 ps
emission lifetime, resonance: 0.40 ps
field midway in energy, n=4.5: 14.66 T
emission lifetime, midway: 5.52 ps
phonon coupling at resonance: 1.81 meV
hbar * rate at resonance: 1.65 meV
broadening full width at half maximum: 11.8 meV
band gap in Kane model (rough): 1500 meV
Kane well width: 9.77 nm
Kane lower subband edge: 56.6 meV
Kane upper subband edge: 206.6 meV
Kane resonance field: 18.91 T
Kane field shift: 2.41 T
Kane relative field shift: 14.6 %
Kane level difference at constant-mass field: 49.6 meV
g factor (rough): -0.44
spin splitting at resonance: 0.42 meV
phonon occupation at 77 K: 0.0044
Landau Boltzmann factor at 77 K: 0.0136
phonon occupation at 300 K: 0.3306
Landau Boltzmann factor at 300 K: 0.3321
```
